# When do negatively charged shallow donors in silicon lose their extra electron?: a numerical check

```python
# Result under test: a few extra electrons shared by neutral shallow donors
# (density N) and the silicon conduction band are half free at T_half, where
#     n1(T) = (g0/g-) Nc(T) exp(-E/kT) = N .
# E: binding energy of the extra electron; Nc: effective density of band states
# (6 valleys, 2 spins); g0, g-: numbers of states of neutral and negative donor.
# Internal units: eV, nm, K. Densities are printed in cm^-3.
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln, lambertw
from pyscf import gto, scf, fci

kB = sc.k / sc.e                                  # eV/K
hb2 = sc.hbar**2 / sc.m_e / sc.e * 1e18           # hbar^2/m_e in eV nm^2
hartree = sc.physical_constants["Hartree energy in eV"][0]
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9    # e^2/(4 pi eps0), eV nm
CM3 = 1e-21                                       # 1 cm^-3 in nm^-3

# Inputs: rough typical values for lightly phosphorus-doped silicon
E = 1.7e-3
E_donor = 45e-3
mt, ml, eps = 0.19, 0.92, 11.4
N = 1e15 * CM3
n_ex = 1e11 * CM3
field = 100.0                                     # V/cm
m_dos = (mt**2 * ml)**(1 / 3)
m_con = 3 / (2 / mt + 1 / ml)

# Count states: spin-orbitals (valley combination, spin); combination 0 is the
# symmetric one, which is the ground state of the neutral donor.
orbitals = [(v, s) for v in range(6) for s in range(2)]
pairs = list(combinations(orbitals, 2))
g0 = sum(v == 0 for v, s in orbitals)
g_minus = sum(a[0] == 0 and b[0] == 0 for a, b in pairs)
g_max = sum(a[0] == 0 or b[0] == 0 for a, b in pairs)


def band_density(T):
    return 12 * (m_dos * kB * T / (2 * np.pi * hb2))**1.5


def n1(T, bind=E, gm=g_minus):
    return g0 / gm * band_density(T) * np.exp(-bind / (kB * T))


def loss_temperature(density, bind=E, gm=g_minus):
    """Temperature at which n1 equals the given density."""
    A = g0 / gm * band_density(bind / kB) / density
    x = 1.5 * lambertw(2 / 3 * A**(2 / 3)).real
    return bind / (kB * x)


T_half = loss_temperature(N)
kT = kB * T_half
assert abs(n1(T_half) / N - 1) < 1e-9


# Band states from an explicit sum over plane waves in a periodic box
def box_density(T, L=500.0):
    k = 2 * np.pi * np.arange(-300, 301) / L
    sums = [np.exp(-hb2 * k**2 / (2 * m * kB * T)).sum() for m in (mt, mt, ml)]
    return 12 * np.prod(sums) / L**3


for T in (2.0, T_half, 15.0):
    assert abs(box_density(T) / band_density(T) - 1) < 1e-6


# Exact canonical average over all ways to place the extra electrons
def canonical_free_fraction(T, donors=20000, extra=2000):
    k = np.arange(extra + 1)                      # electrons held by donors
    z = box_density(T) * donors / N
    logw = (gammaln(donors + 1) - gammaln(k + 1) - gammaln(donors - k + 1)
            + k * np.log(g_minus) + (donors - k) * np.log(g0)
            + k * E / (kB * T) + (extra - k) * np.log(z)
            - gammaln(extra - k + 1))
    w = np.exp(logw - logw.max())
    return 1 - (w @ k) / w.sum() / extra


for f in (0.1, 0.5, 0.9):
    neutral = N * (1 - 0.1 * (1 - f))             # extra electrons are 0.1 N
    T = loss_temperature(neutral * f / (1 - f))
    assert abs(canonical_free_fraction(T) - f) < 1e-3   # finite-size error

# Hand iteration must reach the closed solution
A = g0 / g_minus * band_density(E / kB) / N
iterates = [np.log(A)]
for _ in range(30):
    iterates.append(np.log(A) - 1.5 * np.log(iterates[-1]))
assert abs(iterates[-1] - E / kT) < 1e-6

# Hydrogen anion: Hartree-Fock and full CI in an s, p, d Gaussian basis
basis = [[l, [a * 2.6**i, 1.0]]
         for l, n, a in ((0, 10, 0.01), (1, 6, 0.03), (2, 4, 0.06))
         for i in range(n)]
mol = gto.M(atom="H 0 0 0", charge=-1, spin=0, basis={"H": basis}, verbose=0)
mf = scf.RHF(mol)
e_hf = mf.kernel()
solver = fci.FCI(mf)
solver.max_cycle = 200
e_ci = solver.kernel()[0]
affinity_hf, affinity = -0.5 - e_hf, -0.5 - e_ci  # neutral atom: -1/2 hartree
assert affinity_hf < 0 < affinity
scaled = affinity * hartree * m_con / eps**2
assert abs(scaled / E - 1) < 0.25                 # isotropic model, size only

# Dark equilibrium: chemical potential from charge neutrality
U = E_donor - E


def donor_weights(mu):
    return (1.0, g0 * np.exp((mu + E_donor) / kT),
            g_minus * np.exp((2 * mu + E_donor + E) / kT))


def charge_balance(mu):
    plus, zero, minus = donor_weights(mu)
    total = plus + zero + minus
    free = band_density(T_half) * np.exp(mu / kT)
    return np.log(N * plus / total) - np.log(N * minus / total + free)


mu = brentq(charge_balance, -E_donor, 0, xtol=1e-15)
weights = donor_weights(mu)
dark = np.exp(-U / (2 * kT)) / (2 * np.sqrt(2))
assert abs(weights[2] / weights[1] / dark - 1) < 1e-6

# Relaxation: full rate equation, densities in N, time in 1/(c N)
few = 1e-4
run = solve_ivp(lambda t, n: (few - n) - n * (1 - few + n), (0, 12), [0.0],
                t_eval=[0.5, 12], rtol=1e-9, atol=1e-14)
assert abs(run.y[0, 0] / (few / 2) - (1 - np.exp(-1))) < 1e-3
assert abs(run.y[0, 1] / (few / 2) - 1) < 1e-3

# Outer tail exp(-r/tail)/r: check the free radial equation numerically
tail = np.sqrt(hb2 / (2 * m_con * E))
r, h = 3 * tail, 0.01 * tail
u = np.exp(-np.array([r - h, r, r + h]) / tail)
curvature = (u[0] - 2 * u[1] + u[2]) / h**2
assert abs(-hb2 / (2 * m_con) * curvature / u[1] / (-E) - 1) < 1e-4

# Tunnelling exponent through the triangular barrier of an applied field
F = field * 1e-7                                  # V/nm
width = E / F
wkb = 4 / 3 * E / (F * tail)
direct = quad(lambda s: 2 * np.sqrt(2 * m_con * max(E - F * s, 0) / hb2),
              0, width)[0]
assert abs(direct / wkb - 1) < 1e-6


def spacing(density):
    return (3 / (4 * np.pi * density))**(1 / 3)


coulomb = coul / (eps * spacing(n_ex))
speed = np.sqrt(8 * sc.k * T_half / (np.pi * m_con * sc.m_e)) * 100  # cm/s
capture = np.pi * (tail * 1e-7)**2 * speed        # cm^3/s, geometric guess
relax = 1 / (2 * capture * N / CM3)
N_naive = n1(E / kB)
T10, T90 = loss_temperature(N / 9), loss_temperature(9 * N)
T_valley = loss_temperature(N, gm=g_max)
assert T10 < T_half < T90 < E / kB
assert T_half < T_valley < E / kB

print(f"binding energy E: {E*1e3:.2f} meV")
print(f"ordinary donor binding: {E_donor*1e3:.1f} meV")
print(f"masses mt, ml: {mt:.2f}, {ml:.2f} electron masses")
print(f"density-of-states mass per valley: {m_dos:.3f} electron masses")
print(f"conductivity mass: {m_con:.3f} electron masses")
print(f"relative permittivity: {eps:.1f}")
print(f"donor density N: {N/CM3:.1e} cm^-3")
print(f"extra-electron density: {n_ex/CM3:.1e} cm^-3")
print(f"H- affinity, Hartree-Fock: {affinity_hf:.4f} hartree")
print(f"H- affinity, full CI (s,p,d): {affinity:.4f} hartree")
print(f"scaled D- binding: {scaled*1e3:.2f} meV")
print(f"states g0, g-, upper bound of g-: {g0}, {g_minus}, {g_max}")
print(f"naive temperature E/k: {E/kB:.2f} K")
print(f"Nc at E/k: {band_density(E/kB)/CM3:.3e} cm^-3")
print(f"A: {A:.1f}; ln A: {np.log(A):.3f}")
print("iterates of x:", " ".join(f"{x:.3f}" for x in iterates[:7]))
print(f"converged x = E/kT: {E/kT:.3f}")
print(f"T_half: {T_half:.2f} K")
print(f"kT at T_half: {kT*1e3:.3f} meV")
print(f"Nc at T_half: {band_density(T_half)/CM3:.3e} cm^-3")
print(f"10% free at: {T10:.2f} K")
print(f"90% free at: {T90:.2f} K")
bound = N / (N + n1(E / kB))
print(f"fraction still bound at E/k: {bound:.2e}")
for d in (1e13, 1e14, 1e15, 1e16):
    print(f"T_half for N = {d:.0e} cm^-3: {loss_temperature(d*CM3):.2f} K")
for b in (1.5e-3, 2.0e-3):
    print(f"T_half for E = {b*1e3:.1f} meV: {loss_temperature(N, b):.2f} K")
print(f"T_half with g- at upper bound: {T_valley:.2f} K")
print(f"N needed for T_half = E/k: {N_naive/CM3:.2e} cm^-3")
print(f"donor sphere radius at that N: {spacing(N_naive):.1f} nm")
print(f"D- tail length: {tail:.1f} nm")
print(f"donor sphere radius in example: {spacing(N):.1f} nm")
print(f"tail factor at that radius: {np.exp(-spacing(N)/tail):.1e}")
print(f"dark equilibrium cost U: {U*1e3:.1f} meV")
print(f"dark D-/D0 at T_half: {dark:.1e}")
print(f"free electrons / Nc at T_half: {n_ex/2/band_density(T_half):.1e}")
print(f"Coulomb energy at typical spacing of charged centres: {coulomb*1e3:.3f} meV")
print(f"T_half if E is lower by this: {loss_temperature(N, E-coulomb):.2f} K")
print(f"T_half if E is higher by this: {loss_temperature(N, E+coulomb):.2f} K")
print(f"geometric capture coefficient: {capture:.1e} cm^3/s")
print(f"relaxation time, geometric: {relax*1e9:.2e} ns")
print(f"relaxation time, 1000x slower capture: {relax*1e12:.2e} ns")
print(f"applied field considered: {field:.0f} V/cm")
print(f"tunnelling exponent in that field: {wkb:.1f}")
print(f"field E/(e tail): {E/tail*1e7:.0f} V/cm")
print("finished without a failed check")
```

Output:

```
binding energy E: 1.70 meV
ordinary donor binding: 45.0 meV
masses mt, ml: 0.19, 0.92 electron masses
density-of-states mass per valley: 0.321 electron masses
conductivity mass: 0.258 electron masses
relative permittivity: 11.4
donor density N: 1.0e+15 cm^-3
extra-electron density: 1.0e+11 cm^-3
H- affinity, Hartree-Fock: -0.0121 hartree
H- affinity, full CI (s,p,d): 0.0273 hartree
scaled D- binding: 1.48 meV
states g0, g-, upper bound of g-: 2, 1, 21
naive temperature E/k: 19.73 K
Nc at E/k: 4.627e+17 cm^-3
A: 925.4; ln A: 6.830
iterates of x: 6.830 3.948 4.770 4.487 4.579 4.548 4.558
converged x = E/kT: 4.556
T_half: 4.33 K
kT at T_half: 0.373 meV
Nc at T_half: 4.759e+16 cm^-3
10% free at: 3.14 K
90% free at: 6.60 K
fraction still bound at E/k: 2.93e-03
T_half for N = 1e+13 cm^-3: 2.39 K
T_half for N = 1e+14 cm^-3: 3.10 K
T_half for N = 1e+15 cm^-3: 4.33 K
T_half for N = 1e+16 cm^-3: 6.76 K
T_half for E = 1.5 meV: 3.94 K
T_half for E = 2.0 meV: 4.90 K
T_half with g- at upper bound: 8.07 K
N needed for T_half = E/k: 3.40e+17 cm^-3
donor sphere radius at that N: 8.9 nm
D- tail length: 9.3 nm
donor sphere radius in example: 62.0 nm
tail factor at that radius: 1.3e-03
dark equilibrium cost U: 43.3 meV
dark D-/D0 at T_half: 2.2e-26
free electrons / Nc at T_half: 1.1e-06
Coulomb energy at typical spacing of charged centres: 0.095 meV
T_half if E is lower by this: 4.15 K
T_half if E is higher by this: 4.51 K
geometric capture coefficient: 6.9e-06 cm^3/s
relaxation time, geometric: 7.21e-02 ns
relaxation time, 1000x slower capture: 7.21e+01 ns
applied field considered: 100 V/cm
tunnelling exponent in that field: 24.3
field E/(e tail): 1825 V/cm
finished without a failed check
```
